\section{Vacancy concentration for a distribution of formation energies}

In a concentrated alloy the energy needed to empty a lattice site depends on the atom that occupies it and on its surroundings. The vacancy concentration is then an average over sites. This appendix derives that average, evaluates it in the dilute limit for a Gaussian distribution, and obtains the effective free energy, the Arrhenius slope and a condition for the dilute limit.

\subsection{Premises and conventions}

\begin{enumerate}
\item The crystal has $N$ lattice sites at zero external pressure. Site $i$ is assigned one atom, of species $\alpha(i)$, and this assignment is frozen. The site is either occupied by its atom ($n_i=0$) or vacant ($n_i=1$).
\item An atom removed from the crystal enters a reservoir in which species $\alpha$ has the chemical potential $\mu_\alpha$. With $U_0$ the energy of the fully occupied crystal and $U_i$ that of the relaxed crystal with site $i$ alone vacant, the formation energy at site $i$ is
\begin{equation}
E_i = U_i-U_0+\mu_{\alpha(i)} .
\label{eq:Ei}
\end{equation}
The $E_i$ are taken as independent of temperature.
\item Vacancies do not interact, so a set of vacancies $\{n_i\}$ costs $\sum_i n_iE_i$.
\item In the limit of large $N$, the number of sites with formation energy between $E$ and $E+dE$ is $N g(E)\,dE$, where $\int g\,dE=1$ and $g$ does not depend on temperature.
\end{enumerate}

Integrals without limits run from $-\infty$ to $\infty$. The concentration $c_v$ is the number of vacant sites divided by $N$. The absolute temperature is $T$, the Boltzmann constant is $k_B$, and $\beta=1/(k_BT)$. The Arrhenius slope is defined as $-d\ln c/d\beta$, which makes it positive for a concentration that rises with temperature.

\subsection{Occupation of a single site and the site average}

By premise 3 the grand partition function, measured relative to the fully occupied crystal, factorises:
\begin{equation}
\Xi=\sum_{\{n_i\}}\prod_{i=1}^{N}e^{-\beta n_iE_i}
=\prod_{i=1}^{N}\left(1+e^{-\beta E_i}\right).
\label{eq:Xi}
\end{equation}
Differentiating $\ln\Xi$ with respect to $E_i$ brings down a factor $-\beta n_i$ in each term of the sum. The mean occupation by a vacancy is therefore
\begin{equation}
\langle n_i\rangle=-\frac{1}{\beta}\frac{\partial\ln\Xi}{\partial E_i}
=\frac{e^{-\beta E_i}}{1+e^{-\beta E_i}}=f(E_i),
\qquad f(E)=\frac{1}{1+e^{\beta E}} .
\label{eq:f}
\end{equation}
The function $f$ has the Fermi form because a site can hold at most one vacancy. Summing over sites, dividing by $N$ and using premise 4 gives
\begin{equation}
c_v=\int g(E)\,f(E)\,dE=\int\frac{g(E)}{1+e^{\beta E}}\,dE .
\label{eq:cv}
\end{equation}

\subsection{Separation of the dilute part}

The definition of $f$ implies $1-f=e^{\beta E}f$, and hence
\begin{equation}
f(E)=e^{-\beta E}\left[1-f(E)\right].
\label{eq:identity}
\end{equation}
For a distribution with a finite Boltzmann average, define
\begin{equation}
c_d=\int g(E)\,e^{-\beta E}\,dE,\qquad
w(E)=\frac{g(E)\,e^{-\beta E}}{c_d}.
\label{eq:cd}
\end{equation}
The weight $w$ is non-negative and integrates to one. Inserting Eq.~\eqref{eq:identity} into Eq.~\eqref{eq:cv} gives
\begin{equation}
c_v=c_d\,(1-\delta),\qquad \delta=\int w(E)\,f(E)\,dE .
\label{eq:delta}
\end{equation}
Since $0<f<1$, also $0<\delta<1$, and $c_d$ is an upper bound on $c_v$. The dilute limit is the limit $\delta\to0$, in which $c_v/c_d\to1$. The quantity that has to be small is thus the occupation averaged with the weight $w$.

\subsection{Gaussian distribution}

Let the formation energies have mean $E_0>0$ and standard deviation $s$:
\begin{equation}
g(E)=\frac{1}{s\sqrt{2\pi}}\exp\left[-\frac{(E-E_0)^2}{2s^2}\right].
\label{eq:gauss}
\end{equation}
The exponent of $g(E)e^{-\beta E}$ is brought to a perfect square. Expanding
\begin{equation}
\frac{(E-E_0+\beta s^2)^2}{2s^2}
=\frac{(E-E_0)^2}{2s^2}+\beta(E-E_0)+\frac{\beta^2s^2}{2}
\end{equation}
and rearranging yields
\begin{equation}
-\frac{(E-E_0)^2}{2s^2}-\beta E
=-\frac{(E-E_0+\beta s^2)^2}{2s^2}-\beta E_0+\frac{\beta^2s^2}{2}.
\label{eq:square}
\end{equation}
The last two terms do not depend on $E$, and the remaining Gaussian integrates to one with the prefactor of Eq.~\eqref{eq:gauss}. Therefore
\begin{equation}
c_d=\exp\left[-\frac{E_0}{k_BT}+\frac{s^2}{2(k_BT)^2}\right].
\label{eq:cdgauss}
\end{equation}
Equation~\eqref{eq:square} also shows that $w$ is a Gaussian of the same standard deviation $s$, centred at $E_0-\beta s^2$. The Boltzmann factor shifts the distribution rigidly towards lower energies.

\subsection{Effective free energy, slope and entropy}

Define the effective formation free energy by $c_d=\exp(-G_{\mathrm{eff}}/k_BT)$. Equation~\eqref{eq:cdgauss} gives
\begin{equation}
G_{\mathrm{eff}}=-k_BT\ln c_d=E_0-\frac{s^2}{2k_BT}.
\label{eq:G}
\end{equation}
The Arrhenius slope of $c_d$ follows by differentiating $\ln c_d=-\beta E_0+\beta^2s^2/2$:
\begin{equation}
H_{\mathrm{eff}}=-\frac{d\ln c_d}{d\beta}=E_0-\beta s^2=E_0-\frac{s^2}{k_BT}.
\label{eq:H}
\end{equation}
This is the centre of $w$. The agreement follows from Eq.~\eqref{eq:cd}, because differentiation under the integral gives $-d\ln c_d/d\beta=\int wE\,dE$. In the dilute limit the slope is thus the mean formation energy of the sites that are vacant, whereas $E_0$ is the mean over all sites.

The shift in $H_{\mathrm{eff}}$ is twice that in $G_{\mathrm{eff}}$. The difference is carried by an effective entropy,
\begin{equation}
S_{\mathrm{eff}}=-\frac{dG_{\mathrm{eff}}}{dT}=-\frac{s^2}{2k_BT^2},
\qquad G_{\mathrm{eff}}=H_{\mathrm{eff}}-TS_{\mathrm{eff}} .
\label{eq:S}
\end{equation}
Its negative sign expresses the selection of sites. From Eq.~\eqref{eq:cd}, $\ln(w/g)=-\beta E-\ln c_d$, so that
\begin{equation}
\int w\ln\frac{w}{g}\,dE=-\beta H_{\mathrm{eff}}-\ln c_d
=\frac{\beta^2s^2}{2}=-\frac{S_{\mathrm{eff}}}{k_B}.
\label{eq:KL}
\end{equation}
In the dilute limit, where $w$ is the distribution of the vacant sites, the left side is its relative entropy with respect to the distribution of all sites. It vanishes when $s=0$ and grows as the vacancies concentrate on the low-energy sites.

\subsection{Condition for the dilute limit}

With $w$ centred at $H_{\mathrm{eff}}$, Eq.~\eqref{eq:delta} becomes
\begin{equation}
\delta=\frac{1}{s\sqrt{2\pi}}\int e^{-x^2/2s^2}f(H_{\mathrm{eff}}+x)\,dx .
\label{eq:deltagauss}
\end{equation}
At fixed $T$ and $s$ this decreases as $H_{\mathrm{eff}}$ increases, because $f$ is a decreasing function. At $H_{\mathrm{eff}}=0$ the Gaussian is even in $x$ and $f(x)+f(-x)=1$, so $\delta=1/2$. A positive $H_{\mathrm{eff}}$ is therefore equivalent to $\delta<1/2$. It is necessary for the dilute limit but does not suffice.

A sufficient condition comes from the inequality
\begin{equation}
f(E)<e^{-\lambda\beta E},\qquad 0\le\lambda\le1 .
\label{eq:ineq}
\end{equation}
For $E\ge0$ it holds because $f(E)<e^{-\beta E}\le e^{-\lambda\beta E}$, and for $E<0$ because $f(E)<1\le e^{-\lambda\beta E}$. Averaging over $w$ with the Gaussian integral used above gives
\begin{equation}
\delta<\exp\left[-\lambda\beta H_{\mathrm{eff}}+\frac{\lambda^2\beta^2s^2}{2}\right].
\label{eq:lambda}
\end{equation}
The exponent is smallest at $\lambda=H_{\mathrm{eff}}/(\beta s^2)$ if this value lies between 0 and 1. For larger $H_{\mathrm{eff}}$ the best permitted choice is $\lambda=1$. Hence
\begin{equation}
\delta<
\begin{cases}
\exp\left[-H_{\mathrm{eff}}^2/(2s^2)\right], & 0\le H_{\mathrm{eff}}\le \beta s^2,\\[4pt]
\exp\left[-\beta H_{\mathrm{eff}}+\beta^2s^2/2\right], & H_{\mathrm{eff}}>\beta s^2 .
\end{cases}
\label{eq:bound}
\end{equation}
In the second case $\beta s^2<H_{\mathrm{eff}}$ makes the bound smaller than $\exp(-\beta H_{\mathrm{eff}}/2)$. The dilute limit is therefore reached when
\begin{equation}
H_{\mathrm{eff}}\gg s\quad\text{and}\quad H_{\mathrm{eff}}\gg k_BT .
\label{eq:condition}
\end{equation}

The same condition secures the slope. Since $df/d\beta=-Ef(1-f)$, the slope of the full concentration, Eq.~\eqref{eq:cv}, is
\begin{equation}
H_v=-\frac{d\ln c_v}{d\beta}
=\frac{\int gEf(1-f)\,dE}{\int gf\,dE}
=\frac{\int wE(1-f)^2\,dE}{1-\delta},
\label{eq:Hv}
\end{equation}
where the last form uses $gf=c_dw(1-f)$. Because $0<1-(1-f)^2<2f$ and $f^2<f$, the Cauchy--Schwarz inequality gives
\begin{equation}
\left|(1-\delta)H_v-H_{\mathrm{eff}}\right|
\le2\int w|E|f\,dE
\le2\sqrt{\left(H_{\mathrm{eff}}^2+s^2\right)\delta}\, .
\label{eq:CS}
\end{equation}
Under condition~\eqref{eq:condition} the right side is small compared with $H_{\mathrm{eff}}$, and $H_v/H_{\mathrm{eff}}\to1$.

\subsection{Behaviour on cooling}

The slope $H_{\mathrm{eff}}$ vanishes at
\begin{equation}
T_0=\frac{s^2}{k_BE_0}.
\label{eq:T0}
\end{equation}
There $c_d$ has its minimum, $\exp[-E_0^2/(2s^2)]$, and with $\delta=1/2$ the full concentration is
\begin{equation}
c_v(T_0)=\frac12\exp\left(-\frac{E_0^2}{2s^2}\right).
\label{eq:cT0}
\end{equation}
Below $T_0$ the dilute expression rises again on cooling. The full concentration does not. As $Ef(1-f)$ is odd in $E$,
\begin{equation}
-\frac{dc_v}{d\beta}=\int_0^\infty\left[g(E)-g(-E)\right]Ef(1-f)\,dE>0 ,
\label{eq:mono}
\end{equation}
because for $E>0$ and $E_0>0$ the energy $E$ lies closer to $E_0$ than $-E$ does. The negative $H_{\mathrm{eff}}$ below $T_0$ thus results from using $c_d$ outside the dilute limit. For $T\to0$, $f$ tends to one for $E<0$ and to zero for $E>0$, so
\begin{equation}
c_v\to\int_{-\infty}^{0}g(E)\,dE
=\frac12\,\mathrm{erfc}\left(\frac{E_0}{s\sqrt2}\right).
\label{eq:lowT}
\end{equation}
This limit is the fraction of sites to which the Gaussian assigns a negative formation energy.

\subsection{A straight line through two temperatures}

Let $\ln c_d$ be known at $\beta_1$ and $\beta_2$, and let the line $\ln c=\ln A-\beta H_{12}$ pass through both points. The difference of the two values gives
\begin{equation}
H_{12}=-\frac{\ln c_d(\beta_2)-\ln c_d(\beta_1)}{\beta_2-\beta_1}
=E_0-\frac{s^2}{2}(\beta_1+\beta_2),
\label{eq:H12}
\end{equation}
where $\beta_2^2-\beta_1^2=(\beta_2-\beta_1)(\beta_2+\beta_1)$ was used. The intercept follows from the first point:
\begin{equation}
\ln A=\ln c_d(\beta_1)+\beta_1H_{12}=-\frac{\beta_1\beta_2s^2}{2}.
\label{eq:A}
\end{equation}
A spread of formation energies therefore lowers both the fitted energy below $E_0$ and the fitted prefactor below one. Within the premises the two model parameters can be recovered from the line:
\begin{equation}
s^2=-\frac{2\ln A}{\beta_1\beta_2},\qquad
E_0=H_{12}+\frac{s^2}{2}(\beta_1+\beta_2).
\label{eq:inverse}
\end{equation}

\subsection{Numerical illustration: a model of CrMnFeCoNi}

Consider a model of equiatomic CrMnFeCoNi in which one Gaussian describes the sites of all five species. Its mean $E_0=$ 2.0~eV and standard deviation $s=$ 0.20~eV are assumed parameters, and the results below belong to this model. The temperature is 1200~K, where $k_BT=$ 0.1034~eV.

Equations~\eqref{eq:G} and~\eqref{eq:H} give
\[
G_{\mathrm{eff}}=\text{1.807~eV},\qquad
H_{\mathrm{eff}}=\text{1.613~eV},
\]
and Eq.~\eqref{eq:S} gives $S_{\mathrm{eff}}/k_B=$ −1.87. The dilute concentration from Eq.~\eqref{eq:cdgauss} is 2.59 × 10⁻⁸. With every site at the mean energy, $s=0$, it would be 3.98 × 10⁻⁹. The spread thus multiplies the concentration by 6.49.

Here $s^2/k_BT=$ 0.387~eV is smaller than $H_{\mathrm{eff}}$, so the second case of Eq.~\eqref{eq:bound} applies and $\delta$ is below 1.1 × 10⁻⁶. Numerical integration of Eq.~\eqref{eq:cv} gives $c_v=$ 2.59 × 10⁻⁸, and that of Eq.~\eqref{eq:Hv} gives $H_v=$ 1.613~eV, in agreement with the dilute results.

A line through the dilute concentrations at 1100~K and 1300~K has, by Eqs.~\eqref{eq:H12} and~\eqref{eq:A}, the slope $H_{12}=$ 1.610~eV and the prefactor $A=$ 0.152. Reading this slope as the mean formation energy of all sites would underestimate $E_0$ by 0.390~eV.

The slope $H_{\mathrm{eff}}$ of the model vanishes at $T_0=$ 232~K. With the atomic arrangement still frozen, Eq.~\eqref{eq:cT0} gives a concentration of 9.64 × 10⁻²³ there, half the value of the dilute expression.